# Linear channel taper for uniform transport-limited vapour deposition: a program that tests the result

```python
"""
Result under test: in a channel whose floor deposits a dilute precursor,
transport-limited growth is uniform beyond the entrance region when the
height h falls linearly with slope -Sh/Pe.
Symbols: q volume flow per width, D diffusivity, Pe = q/D,
Sh Sherwood number based on local height, c flow-weighted mean concentration,
deposition flux J = Sh D c/h, x distance downstream, eta = y/h.
SI units are used internally; printed units are stated.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp, quad, cumulative_trapezoid
from scipy.optimize import brentq

# ---------- rough typical inputs for GaAs growth in hydrogen ----------
pressure = 76 * const.torr
T_gas, T_floor, T_ceiling = 700.0, 920.0, 480.0
flow_slm = 20.0
width, h0 = 0.15, 0.02
wafer_start, wafer_end = 0.10, 0.20
D_room = 0.4e-4              # at 300 K and 1 atm
D_exponent = 1.75
mole_fraction = 1.0e-4
lattice = 0.565e-9           # cubic cell with four formula units
viscosity = 1.6e-5           # hydrogen near the mean gas temperature
mass_h2, mass_precursor = 2.016e-3, 0.115
reaction_probability = 0.1
soret_factor = 1.0           # positive: heavy species moves to the cold side
prandtl = 0.7
property_exponent = 0.7      # viscosity and heat conductivity versus T

molar_flow = flow_slm * 1e-3 / 60 * const.atm / (const.R * 273.15)
gas_density = pressure / (const.R * T_gas)       # mol/m3
q = molar_flow / gas_density / width
D = D_room * (T_gas / 300)**D_exponent * const.atm / pressure
Pe = q / D

# ---------- Sherwood number by shooting ----------
def ceiling_gradient(lam):
    sol = solve_ivp(lambda e, y: [y[1], -lam * 6 * e * (1 - e) * y[0]],
                    (0, 1), [0, 1], rtol=1e-10, atol=1e-12)
    return sol.y[1, -1]

Sh = brentq(ceiling_gradient, 1.0, 4.0)
slope = Sh / Pe
L = h0 / slope
assert wafer_end < L

# ---------- finite-volume form of the cross-channel problem ----------
N = 240
d = 1 / N
centres = (np.arange(N) + 0.5) * d
faces = np.arange(1, N) * d

def interior_operator(diffusion, drift):
    A = np.zeros((N, N))
    for j in range(N - 1):
        right = diffusion[j] * (1 / d + drift[j] / 2) / d
        left = diffusion[j] * (-1 / d + drift[j] / 2) / d
        A[j, j + 1] += right
        A[j, j] += left
        A[j + 1, j + 1] -= right
        A[j + 1, j] -= left
    return A

def modes(interior, flow, wall_diffusion):
    A = interior.copy()
    A[0, 0] -= 2 * wall_diffusion / d**2
    values, vectors = np.linalg.eig(-A / flow[:, None])
    order = np.argsort(values.real)
    first = vectors[:, order[0]].real
    return values.real[order], first / np.mean(flow * first)

def march(interior, flow, wall_diffusion, taper, start, xs, slip=0.0):
    """Wall flux in units of Sh D c0/h0; slip is D/k for rate constant k."""
    def conductance(h):
        return wall_diffusion / (d / 2 + wall_diffusion * slip / h)

    def jacobian(x, C):
        h = h0 - taper * x
        A = interior.copy()
        A[0, 0] -= conductance(h) / d
        return A / flow[:, None] / (Pe * h)

    def rate(x, C):
        h = h0 - taper * x
        change = interior @ C
        change[0] -= conductance(h) * C[0] / d
        return change / flow / (Pe * h)

    sol = solve_ivp(rate, (0, xs[-1]), start, method="BDF", t_eval=xs,
                    jac=jacobian, rtol=1e-7, atol=1e-10)
    assert sol.success
    heights = h0 - taper * xs
    return conductance(heights) * sol.y[0] / heights * h0 / Sh

parabola = 6 * centres * (1 - centres)
parabola /= parabola.mean()
plain = interior_operator(np.ones(N - 1), np.zeros(N - 1))
lam, first_mode = modes(plain, parabola, 1.0)
assert abs(lam[0] / Sh - 1) < 1e-3

# ---------- slice balance in different channel shapes ----------
def slice_growth(height, peclet, xs):
    sol = solve_ivp(lambda x, c: -Sh * c / (peclet * height(x)),
                    (0, xs[-1]), [1.0], t_eval=xs, rtol=1e-10, atol=1e-13)
    return sol.y[0] * h0 / height(xs)

edges = np.array([wafer_start, wafer_end])
samples = np.linspace(0, wafer_end, 60)
taper_height = lambda x: h0 - slope * x
matched = slice_growth(taper_height, Pe, samples)
assert np.max(abs(matched - 1)) < 1e-7
for factor in (0.7, 1.2):
    other = lambda x: h0 - factor * slope * x
    found = slice_growth(other, Pe, samples)
    law = (other(samples) / h0)**(1 / factor - 1)
    assert np.max(abs(found / law - 1)) < 1e-6
drop = slope * wafer_end
curved = slice_growth(lambda x: h0 - drop * (x / wafer_end)**2, Pe, samples)
assert np.ptp(curved) > 0.05
parallel = slice_growth(lambda x: h0 + 0 * x, Pe, edges)
assert np.allclose(parallel, np.exp(-edges / L), rtol=1e-6)
fast_flow = slice_growth(taper_height, 1.1 * Pe, edges)

# ---------- coordinate changes checked by symbolic algebra ----------
X, Y, Q = sp.symbols("x y q", positive=True)
H = sp.Function("h")(X)
E = Y / H
u = Q / H * 6 * E * (1 - E)
v = u * E * sp.diff(H, X)
assert sp.simplify(sp.diff(u, X) + sp.diff(v, Y)) == 0
trial = sp.exp(-2 * X) * (E + E**3)
along = u * sp.diff(trial, X) + v * sp.diff(trial, Y)
assert sp.simplify(along - u * (-2) * trial) == 0
t = sp.symbols("t")
g = sp.sin(3 * t) + t**2
R, angle = sp.sqrt(X**2 + Y**2), sp.atan(Y / X)
wedge_c = R * g.subs(t, angle)
laplacian = sp.diff(wedge_c, X, 2) + sp.diff(wedge_c, Y, 2)
reduced = (sp.diff(g, t, 2) + g).subs(t, angle) / R
radial = (X * sp.diff(wedge_c, X) + Y * sp.diff(wedge_c, Y)) / R
point = {X: 1.3, Y: 0.4}
assert abs(float((laplacian - reduced).subs(point))) < 1e-10
assert abs(float((radial - g.subs(t, angle)).subs(point))) < 1e-10

# ---------- entrance: uniform inlet marched down the taper ----------
xs = np.linspace(0, 0.8 * L, 801)
on_wafer = (xs >= wafer_start) & (xs <= wafer_end)
growth = march(plain, parabola, 1.0, slope, np.ones(N), xs)
share = (np.mean(parabola * first_mode)**2
         / np.mean(parabola * first_mode**2))
assert abs(growth[-1] / share - 1) < 1e-3
excess = growth / growth[-1] - 1
exponent = lam[1] / lam[0] - 1
ratios = np.array([0.60, 0.45])
picked = np.interp((1 - ratios) * L, xs, excess)
measured_exponent = np.log(picked[0] / picked[1]) / np.log(0.60 / 0.45)
assert abs(measured_exponent / exponent - 1) < 0.05
lead = xs[np.where(excess > 0.01)[0][-1] + 1]

def spread(values):
    part = values[on_wafer]
    return 100 * (part.max() / part.min() - 1)

# ---------- finite surface reaction rate ----------
# Strong test: the surface resistance is 2.4 (inlet) to 12 (end of the march)
# times the transport resistance.
slow_start = first_mode + Sh
slow = march(plain, parabola, 1.0, slope, slow_start, xs, slip=h0)
assert np.max(abs(slow - 1)) < 2e-3
speed = np.sqrt(8 * const.R * T_floor / (np.pi * mass_precursor))
k_surface = reaction_probability * speed / 4
kinetic = march(plain, parabola, 1.0, slope, np.ones(N), xs,
                slip=D / k_surface)

# ---------- full wedge: axial diffusion and inertia ----------
kinematic = viscosity / (gas_density * mass_h2)
Re = q / kinematic

def wedge_angle(peclet, reynolds):
    def equations(e, y, p):
        a = p[0]
        G, G1, G2, total, phi, phi1 = y
        return np.vstack([G1, G2,
                          -4 * a**2 * G1 + 2 * reynolds * a * G * G1, G,
                          phi1, -(a**2 + peclet * a * G) * phi])

    def ends(s, f, p):
        return np.array([s[0], f[0], s[3], f[3] - 1, s[4], s[5] - 1, f[5]])

    e = np.linspace(0, 1, 101)
    guess = np.vstack([6 * e * (1 - e), 6 - 12 * e, -12 + 0 * e,
                       3 * e**2 - 2 * e**3,
                       2 / np.pi * np.sin(np.pi * e / 2),
                       np.cos(np.pi * e / 2)])
    sol = solve_bvp(equations, ends, e, guess, p=[Sh / peclet],
                    tol=1e-7, max_nodes=20000)
    assert sol.success and np.all(sol.sol(e[1:])[4] > 0)
    return sol.p[0]

assert abs(wedge_angle(1e4, 0.0) * 1e4 / Sh - 1) < 1e-3
slope_diffusion = np.tan(wedge_angle(Pe, 0.0))
slope_full = np.tan(wedge_angle(Pe, Re))

# ---------- temperature profile and thermal diffusion ----------
power = property_exponent + 1
def temperature(e):
    return (T_floor**power
            + (T_ceiling**power - T_floor**power) * e)**(1 / power)

fine = np.linspace(0, 1, 4001)
fluidity = (temperature(fine) / T_gas)**(-property_exponent)
moment = cumulative_trapezoid(fine * fluidity, fine, initial=0)
plain_sum = cumulative_trapezoid(fluidity, fine, initial=0)
velocity = moment[-1] / plain_sum[-1] * plain_sum - moment
hot_flow = np.interp(centres, fine, velocity) / temperature(centres)
hot_flow /= hot_flow.mean()
hot_diffusion = (temperature(faces) / T_gas)**(D_exponent - 1)
hot_wall = (T_floor / T_gas)**(D_exponent - 1)
log_gradient = ((T_ceiling**power - T_floor**power)
                / (power * temperature(faces)**power))
no_soret = interior_operator(hot_diffusion, 0 * faces)
with_soret = interior_operator(hot_diffusion, soret_factor * log_gradient)
Sh_properties = modes(no_soret, hot_flow, hot_wall)[0][0]
Sh_thermal = modes(with_soret, hot_flow, hot_wall)[0][0]
new_slope = Sh_thermal / Pe
hot_xs = np.array([0.0, 0.60, 0.75]) * h0 / new_slope
retuned = march(with_soret, hot_flow, hot_wall, new_slope,
                np.ones(N), hot_xs)
assert abs(retuned[2] / retuned[1] - 1) < 5e-3
untuned = march(with_soret, hot_flow, hot_wall, slope, np.ones(N), xs)
untuned_edges = np.interp(edges, xs, untuned)

# ---------- buoyancy and pressure drop ----------
delta_T = T_floor - T_ceiling
u0 = q / h0
buoyancy = const.g * delta_T / T_gas * h0 / u0**2
rayleigh = (const.g * delta_T / T_gas * h0**3 * prandtl / kinematic**2)
pressure_drop = 12 * viscosity * q * quad(
    lambda x: taper_height(x)**-3, 0, wafer_end)[0]

# ---------- growth rate ----------
c0 = mole_fraction * gas_density
flux = Sh * D * c0 / h0
molar_volume = lattice**3 * const.N_A / 4
rate = flux * molar_volume * 1e6 * 3600

print("INPUTS (rough typical values)")
print(f"pressure {pressure/const.torr:.0f} Torr; hydrogen {flow_slm:.0f} slm")
print(f"gas, floor, ceiling T: {T_gas:.0f}, {T_floor:.0f}, {T_ceiling:.0f} K")
print(f"channel width {width*100:.0f} cm; inlet height {h0*100:.1f} cm")
print(f"wafer from {wafer_start*100:.0f} to {wafer_end*100:.0f} cm")
print(f"D at 300 K, 1 atm: {D_room*1e4:.2f} cm2/s; T power {D_exponent}")
print(f"precursor mole fraction {mole_fraction:.1e}")
print(f"GaAs lattice constant {lattice*1e9:.3f} nm")
print(f"hydrogen viscosity {viscosity:.2e} Pa s; Prandtl {prandtl}")
print(f"reaction probability {reaction_probability}; Soret {soret_factor}")
print(f"viscosity and conductivity T power {property_exponent}")
print("MODEL RESULTS")
print(f"flow per width q {q*1e4:.1f} cm2/s; inlet speed {u0*100:.0f} cm/s")
print(f"D in reactor {D*1e4:.2f} cm2/s; Pe {Pe:.2f}")
print(f"Sherwood number {Sh:.4f}; by finite volumes {lam[0]:.4f}")
print(f"required slope {slope:.5f}; angle {np.degrees(np.arctan(slope)):.2f} deg")
print(f"depletion length L {L*100:.2f} cm")
print("height at wafer edges {:.3f}, {:.3f} cm".format(
    *(taper_height(edges) * 100)))
print(f"inlet precursor concentration {c0:.3e} mol/m3")
print(f"deposition flux {flux:.3e} mol/(m2 s)")
print(f"GaAs molar volume {molar_volume*1e6:.2f} cm3/mol")
print(f"uniform growth rate, simple model {rate:.3f} um/h")
print(f"precursor used by wafer end {100*wafer_end/L:.1f} %")
print("parallel channel at wafer edges {:.3f}, {:.3f} um/h".format(
    *(parallel * rate)))
print("flow 10% high, taper unchanged: {:.3f}, {:.3f} um/h".format(
    *(fast_flow * rate)))
print(f"curved channel, same end heights: max/min {curved.max()/curved.min():.3f}")
print("NEGLECTED EFFECTS")
print(f"second eigenvalue {lam[1]:.3f}; entrance exponent {exponent:.3f}")
print(f"entrance exponent measured by marching {measured_exponent:.3f}")
print(f"first-mode share {share:.4f}; plateau rate {share*rate:.3f} um/h")
print(f"entrance excess below 1 % after {lead*100:.2f} cm")
print(f"wafer spread with entrance {spread(growth):.2f} %")
print(f"surface rate constant {k_surface:.2f} m/s")
print(f"transport coefficient at inlet {Sh*D/h0:.3f} m/s")
print(f"finite k: plateau ratio {kinetic[-1]/growth[-1]:.4f}")
print(f"finite k: wafer spread {spread(kinetic):.2f} %")
print(f"slow surface test: max flux deviation {np.max(abs(slow-1)):.1e}")
print(f"Reynolds number q/nu {Re:.2f}")
print(f"slope change, axial diffusion {100*(slope_diffusion/slope-1):.2f} %")
print(f"slope change, with inertia too {100*(slope_full/slope-1):.2f} %")
print(f"Sh with variable properties {Sh_properties:.4f}")
print(f"Sh with thermal diffusion too {Sh_thermal:.4f}")
print(f"retuned slope {new_slope:.5f}; change {100*(new_slope/slope-1):.1f} %")
print(f"old taper, with thermal diffusion: end/start growth {untuned_edges[1]/untuned_edges[0]:.3f}")
print(f"retuned taper: far flux ratio {retuned[2]/retuned[1]:.5f}")
print(f"buoyancy/inertia ratio {buoyancy:.4f}; Rayleigh {rayleigh:.2f}")
print(f"pressure drop {pressure_drop/const.torr:.4f} Torr")
print("checks complete")
```

Output:

```
INPUTS (rough typical values)
pressure 76 Torr; hydrogen 20 slm
gas, floor, ceiling T: 700, 920, 480 K
channel width 15 cm; inlet height 2.0 cm
wafer from 10 to 20 cm
D at 300 K, 1 atm: 0.40 cm2/s; T power 1.75
precursor mole fraction 1.0e-04
GaAs lattice constant 0.565 nm
hydrogen viscosity 1.60e-05 Pa s; Prandtl 0.7
reaction probability 0.1; Soret 1.0
viscosity and conductivity T power 0.7
MODEL RESULTS
flow per width q 569.5 cm2/s; inlet speed 285 cm/s
D in reactor 17.62 cm2/s; Pe 32.32
Sherwood number 2.4304; by finite volumes 2.4304
required slope 0.07520; angle 4.30 deg
depletion length L 26.60 cm
height at wafer edges 1.248, 0.496 cm
inlet precursor concentration 1.741e-04 mol/m3
deposition flux 3.728e-05 mol/(m2 s)
GaAs molar volume 27.15 cm3/mol
uniform growth rate, simple model 3.644 um/h
precursor used by wafer end 75.2 %
parallel channel at wafer edges 2.502, 1.718 um/h
flow 10% high, taper unchanged: 3.804, 4.136 um/h
curved channel, same end heights: max/min 1.557
NEGLECTED EFFECTS
second eigenvalue 23.590; entrance exponent 8.706
entrance exponent measured by marching 8.722
first-mode share 0.8956; plateau rate 3.263 um/h
entrance excess below 1 % after 10.16 cm
wafer spread with entrance 1.08 %
surface rate constant 10.29 m/s
transport coefficient at inlet 0.214 m/s
finite k: plateau ratio 0.9841
finite k: wafer spread 1.13 %
slow surface test: max flux deviation 6.8e-07
Reynolds number q/nu 12.49
slope change, axial diffusion -0.04 %
slope change, with inertia too 0.01 %
Sh with variable properties 2.4257
Sh with thermal diffusion too 1.9307
retuned slope 0.05974; change -20.6 %
old taper, with thermal diffusion: end/start growth 1.188
retuned taper: far flux ratio 0.99995
buoyancy/inertia ratio 0.0152; Rayleigh 1.66
pressure drop 0.0208 Torr
checks complete
```
